# Spin fluctuations and itinerant metamagnetism: problems from an office hour

**Lecturer:** We start from a magnetic equation of state at zero temperature,

$$H=aM+bM^3+cM^5,\qquad b<0,\quad c>0.$$

Here $M$ is the number of Bohr magnetons per formula unit, a pure number, and $H$ is the applied field written as a flux density in tesla. So $a$, $b$ and $c$ are in tesla. We write $\alpha=ac/b^2$.

**Student:** A polynomial with three constants has no temperature in it.

**Lecturer:** Temperature enters through the fluctuations. Our premises are these:

- The local moment is $M\hat z+\mathbf m(\mathbf r)$, with $\langle\mathbf m\rangle=0$.
- The three components of $\mathbf m$ are independent Gaussian variables of equal variance, and $\langle|\mathbf m|^2\rangle=\xi^2$.
- $\xi^2$ depends on $T$ but not on $M$. It is zero at $T=0$ and grows continuously and without bound on heating.

## Problem 1: the renormalised coefficients

*The local relation is $\mathbf H=(a+b|\mathbf M|^2+c|\mathbf M|^4)\mathbf M-D\nabla^2\mathbf M$, with $\mathbf M$ the local moment, $D$ a stiffness and periodic boundaries. Average it over the fluctuations in a uniform field along $z$.*

**Student:** The gradient term averages to zero, since $\langle\mathbf m\rangle=0$. For the cubic term I would replace $M^3$ by $\langle(M+m_z)^3\rangle=M^3+3M\langle m_z^2\rangle$.

**Lecturer:** That leaves out the transverse components, which also enter $|\mathbf M|^2$. Write $s=\xi^2/3$ for the variance of one component and $R^2=M^2+2Mm_z+m^2$ for the squared length, where $m^2=|\mathbf m|^2$.

**Solution.** Odd moments vanish, so

$$\langle R^2(M+m_z)\rangle=M^3+M\langle m^2\rangle+2M\langle m_z^2\rangle=M^3+5sM.$$

For the quintic term we need two Gaussian moments:

$$\langle m_z^2m^2\rangle=3s^2+2s^2=5s^2,\qquad \langle m^4\rangle=3\cdot5s^2=15s^2.$$

Expanding $R^4$ gives

$$R^4=M^4+4M^3m_z+4M^2m_z^2+2M^2m^2+4Mm_zm^2+m^4.$$

The factor $M$ in $(M+m_z)$ contributes $M^5+10sM^3+15s^2M$. The factor $m_z$ contributes $4sM^3+20s^2M$. The sum is

$$\langle R^4(M+m_z)\rangle=M^5+14sM^3+35s^2M.$$

With $s=\xi^2/3$ the averaged equation of state is $H=AM+BM^3+cM^5$, where

$$A=a+\tfrac53b\,\xi^2+\tfrac{35}{9}c\,\xi^4,\qquad B=b+\tfrac{14}{3}c\,\xi^2.$$

**Student:** So my $3M\langle m_z^2\rangle$ becomes $5M\langle m_z^2\rangle$?

**Lecturer:** Yes. Your term is $3sM=\xi^2M$, and the two transverse components add $2sM=\tfrac23\xi^2M$. The sum is $\tfrac53\xi^2M$.

## Problem 2: the susceptibility maximum

*Find where the zero-field susceptibility $\chi=\partial M/\partial H$ at $M=0$ peaks, and when the peak is finite.*

**Student:** I object to the question. Fluctuations disorder the moments, so heating must lower $\chi$.

**Lecturer:** Look at the slope of $1/\chi=A$ near $\xi^2=0$. It is $5b/3$, which is negative here, so the first effect of heating is to raise $\chi$. The $c$ term reverses this later.

**Solution.** Setting the derivative of $A$ with respect to $\xi^2$ to zero,

$$-\tfrac53|b|+\tfrac{70}{9}c\,\xi^2=0\quad\Rightarrow\quad \xi_m^2=\frac{3|b|}{14c}.$$

The second derivative is positive, so this is a minimum of $A$. Its value is

$$A_{\min}=a-\frac{5b^2}{28c}=\frac{b^2}{c}\left(\alpha-\frac5{28}\right).$$

For $\alpha>5/28$ the coefficient $A$ stays positive at every temperature, and $\chi$ has a finite maximum where $\xi^2=\xi_m^2$. The height of the peak relative to the zero-temperature coefficient is

$$r=\frac{\chi_{\max}}{1/a}=\frac{\alpha}{\alpha-5/28}.$$

**Student:** Is anything else special at $\xi_m^2$?

**Lecturer:** Insert it in $B$. You get $-|b|+|b|=0$. The quartic coefficient of the free energy changes sign at the temperature of the susceptibility maximum, and Problem 4 rests on that.

## Problem 3: the window for metamagnetism

*At a fixed temperature let $A>0$ and $B<0$, and define $\eta=Ac/B^2$. When does a field produce a discontinuous jump from a state that has no moment at $H=0$?*

**Student:** Surely $A$ must become negative, or the nonmagnetic state has no reason to give way.

**Lecturer:** A negative $A$ would make $M=0$ unstable before any field is applied. We need that state to be stable, and a second branch to become favourable in the field. Since $\xi^2$ does not depend on $M$, integrating $H$ over $M$ at fixed temperature gives the free energy

$$F=\tfrac12AM^2+\tfrac14BM^4+\tfrac16cM^6 .$$

Equilibrium minimises $F-HM$.

**Solution.** First, $M=0$ must have the lowest $F$. Completing the square,

$$\frac{F}{M^2}=\frac c6\left(M^2-\frac{3|B|}{4c}\right)^2+\frac A2-\frac{3B^2}{32c}.$$

This is positive for every $M\neq0$ if and only if $\eta>3/16$.

Second, $H(M)$ must have a falling part. Again completing the square,

$$\frac{\partial H}{\partial M}=5c\left(M^2-\frac{3|B|}{10c}\right)^2+A-\frac{9B^2}{20c}.$$

This becomes negative somewhere if and only if $\eta<9/20$. Where it is negative, $F$ is concave, and no minimum of $F-HM$ can lie there. As the field rises, the equilibrium moment therefore skips this range. Together,

$$\frac3{16}<\eta<\frac9{20}.$$

At $T=0$ we have $\eta=\alpha$, so the condition for metamagnetism in the ground state is $3/16<ac/b^2<9/20$.

**Student:** And if $B$ is zero or positive while $A>0$?

**Lecturer:** Then $\partial H/\partial M>0$ for every $M$, and there is neither a jump nor a spontaneous moment.

**Student:** Can I read the window off a susceptibility curve?

**Lecturer:** Within these premises, yes. Invert the peak ratio of Problem 2 to get $\alpha=\frac{5}{28}\,\frac{r}{r-1}$. This falls as $r$ grows, so the window becomes $63/38<r<21$.

## Problem 4: what heating does

*Follow $\eta$ as the temperature rises. Find where metamagnetism ends, and find the order of the Curie transition when the ground state is ferromagnetic.*

**Student:** If the ground state has a moment, I expect heating to shrink it smoothly to zero. Why should there be a first-order case?

**Lecturer:** A smooth end needs $A$ to pass through zero, and Problem 2 showed that it need not. Use $t=\xi^2/\xi_m^2$ as the variable.

**Solution.** Substituting $\xi^2=t\,\xi_m^2$,

$$B=-|b|(1-t),\qquad A=\frac{b^2}{c}\left[\alpha-\frac5{28}+\frac5{28}(1-t)^2\right].$$

For $t\neq1$ the ratio is

$$\eta(t)=\frac5{28}+\frac{\alpha-5/28}{(1-t)^2}.$$

*Case 1: $3/16<\alpha<9/20$.* On heating towards $t=1$, $\eta$ increases from $\alpha$ without bound. It reaches $9/20$ at

$$t_0=1-\sqrt{\tfrac{70}{19}\left(\alpha-\tfrac5{28}\right)}.$$

Metamagnetism ends there, below the temperature of the susceptibility maximum.

*Case 2: $5/28<\alpha<3/16$.* At $t=0$ we have $\eta<3/16$, so $F$ is negative at some finite $M$ and the ground state is ferromagnetic. The ratio again increases, and it reaches $3/16$ at

$$t_c=1-\sqrt{112\,\alpha-20}.$$

There $F=0$ both at $M=0$ and at

$$M_c^2=\frac{3|B|}{4c}=\frac{3|b|}{4c}(1-t_c)>0.$$

The spontaneous moment drops from $M_c$ to zero, so the Curie transition is first order.

*Case 3: $\alpha<5/28$.* For $t<1$ the ratio stays below $5/28$, and the system is ferromagnetic. At $t=1$, $B=0$ and $A<0$, so it still is. Beyond that $B>0$, and the moment survives until $A=0$, at

$$t_c=1+\sqrt{1-\tfrac{28}{5}\alpha}.$$

Just below this point $M^2=\left(\sqrt{B^2-4Ac}-B\right)/(2c)$, which goes continuously to zero with $A$. The transition is second order.

**Student:** In Case 2, what happens just above the Curie temperature?

**Lecturer:** $\eta$ has just passed $3/16$ and is still below $9/20$. By Problem 3 a field then restores a large moment by a jump, until $t$ reaches $t_0$.

## Problem 5: the transition field at zero temperature

*For $3/16<\alpha<9/20$ find the field at which the low-moment and high-moment states have equal free energy.*

**Student:** That is Maxwell's equal-area rule on a quintic. I would expect to be stuck with numerics.

**Lecturer:** The double contact helps. Measure $M$ in units of $\sqrt{|b|/c}$ and $H$ in units of $H_s=|b|\,(|b|/c)^{3/2}$. With $m$ and $h$ now the reduced moment and field, the equation of state is $h=\alpha m-m^3+m^5$.

**Solution.** At equal free energy the curve $g(m)=\frac{m^6}6-\frac{m^4}4+\frac{\alpha m^2}2-hm$ touches one horizontal line at two moments $p<q$. With $\sigma=p+q$ and $P=pq$, the distance of the curve from that line must be

$$\tfrac16\,(m^2-\sigma m+P)^2\,(m^2+2\sigma m+v),$$

where $2\sigma$ in the last factor removes the $m^5$ term. We compare the other powers:

- $m^3$ gives $v=\sigma^2+P$.
- $m^4$ gives $v-3\sigma^2+2P=-\frac32$, hence $P=\frac23\sigma^2-\frac12$.
- $m^2$ gives $\alpha=\frac59\sigma^4-\frac12\sigma^2+\frac14$.
- $m^1$ gives $h=\frac13\sigma^3P$.

Put $S=\sigma^2$. Both moments are positive, so $P>0$ and $S>3/4$. This selects the upper root of the quadratic:

$$S=\frac{9+3\sqrt{80\alpha-11}}{20},\qquad H_c=H_s\,\frac{S^{3/2}(4S-3)}{18}.$$

The two moments are

$$p,q=\tfrac12\left(\sqrt S\mp\sqrt{2-\tfrac53S}\right).$$

**Student:** How do I know that no third state lies lower?

**Lecturer:** The last factor equals $(m+\sigma)^2+P$, which is positive. The curve never goes below the line.

**Student:** And at the edges of the window?

**Lecturer:** At $\alpha=3/16$, $S=3/4$ and $H_c=0$, so the ferromagnetic state takes over without a field. At $\alpha=9/20$, $S=6/5$ and $p=q$, so the jump closes.

## Problem 6: a model of LuCo₂ and Lu(Co,Al)₂

*Apply the results to a model of Lu(Co$_{1-y}$Al$_y$)$_2$. At $y=0$ take assumed coefficients $a=$ 360 T, $b=-$1000 T and $c=$ 800 T. Assume also that aluminium lowers $a$ linearly, by 1500 T times $y$, and leaves $b$ and $c$ unchanged. For the fluctuations assume $\xi^2=\xi_m^2(T/T_m)^2$ with $T_m=$ 400 K for every $y$.*

**Student:** Then your temperatures and fields describe the assumptions, not the compounds.

**Lecturer:** Agreed. The numbers belong to the model. What it shows is how one falling coefficient leads through all three regimes.

**Solution.** For the model LuCo₂, $\alpha=$ 0.288. This lies between $3/16$ and $9/20$, so the ground state has no moment and is metamagnetic. The susceptibility peaks at $T_m$ with $r=$ 2.63, inside the window of Problem 3. The field unit is $H_s=$ 1400 T, and Problem 5 gives

$$H_c=H_s\,\frac{S^{3/2}(4S-3)}{18}=65.5\ \text{T}.$$

There the moment jumps from 0.205 to 0.896 Bohr magnetons per formula unit.

Now add aluminium. Setting $\alpha(y)=(a-ky)c/b^2$, with $k$ the assumed slope, equal to $3/16$ and then to $5/28$ gives the two boundaries

$$y_1=\frac1k\left(a-\frac{3b^2}{16c}\right)=0.0838,\qquad y_2=\frac1k\left(a-\frac{5b^2}{28c}\right)=0.0912.$$

Below $y_1$ the model is metamagnetic. Between $y_1$ and $y_2$ it is a ferromagnet with a first-order Curie transition. Above $y_2$ the transition is second order.

The assumed law for $\xi^2$ means $T=T_m\sqrt t$, which turns the values of $t$ from Problem 4 into temperatures:

| $y$ | $\alpha$ | Ground state | Event on heating | Temperature (K) |
|---|---|---|---|---|
| 0 | 0.288 | metamagnetic | field-induced jump ends | 242 |
| 0.05 | 0.228 | metamagnetic | field-induced jump ends | 303 |
| 0.09 | 0.180 | ferromagnetic | first-order Curie transition | 310 |
| 0.10 | 0.168 | ferromagnetic | second-order Curie transition | 446 |

**Student:** Does the transition field at $y=$ 0.05 go up or down?

**Lecturer:** Down, to 25.4 T. A smaller $a$ gives a smaller $\alpha$ and a smaller $S$, and $H_c$ increases with $S$ throughout the window.

**Student:** And at $y=$ 0.09, how much moment is left when the ferromagnet gives way?

**Lecturer:** Problem 4 gives $M_c=$ 0.612 Bohr magnetons per formula unit. The moment falls from that value to zero while $A$ is still positive. At $y=$ 0.10 the Curie temperature lies above $T_m$, where $B>0$, and the moment reaches zero continuously.